# Why a stacking-fault well keeps nearby divacancies bright in silicon carbide

**Question.** Under laser light a divacancy in 4H-SiC can pass from its bright neutral state, VV\(^0\), to the dark state VV\(^-\). How can a stacking fault a few angstroms away let the same laser undo this change, when its photons are too weak to do so in the perfect crystal?

**Answer.** Light can return the defect to VV\(^0\) by lifting the extra electron out of it into an empty conduction state. In bulk the lowest such state is the conduction-band edge. In 4H-SiC, a basal-plane stacking fault can act as a thin layer with a lower conduction edge, and so as a quantum well for electrons. Its lowest subband offers a final state below the bulk edge. If the defect level itself is lowered by less than the subband lies below the bulk edge, the photon needs less energy.

Three energies fix the threshold: \(I_0\), the bulk ionization energy of VV\(^-\); \(E_b\), the depth of the subband below the bulk edge; and \(s\), the amount by which the well pulls down the defect level. The electron starts at \(-(I_0+s)\) and can end at \(-E_b\), so

\[
I_w=(-E_b)-[-(I_0+s)]=I_0+s-E_b .
\]

The threshold falls when \(s<E_b\). Whether repumping is also fast depends on how strongly the well state reaches the defect. Both points can be worked out in a solvable model.

**The model.** I use one parabolic, isotropic band of mass \(m\), a square well of depth \(U\) and width \(w\), and a zero-range defect at distance \(d\) outside the well. The short range is reasonable because the electron leaves a neutral core, with no Coulomb tail. Energies are measured from the bulk conduction edge; the algebra is in atomic units.

**The subband.** With \(z\) measured from the well centre along the well normal, the lowest state \(\phi_0(z)\) is \(A\cos Kz\) inside and decays as \(e^{-k_b|z|}\) outside, where \(E_b=k_b^2/2m\). Continuity of the function and its slope gives

\[
K\tan(Kw/2)=k_b,\qquad K^2+k_b^2=2mU .
\]

The matching condition implies \(\cos^2(Kw/2)=K^2/(K^2+k_b^2)\). The norm is therefore

\[
\frac1{A^2}=\frac w2+\frac{\sin Kw}{2K}+\frac{\cos^2(Kw/2)}{k_b}
=\frac w2+\cos^2\!\frac{Kw}{2}\left(\frac{k_b}{K^2}+\frac1{k_b}\right)
=\frac w2+\frac1{k_b},
\]

and the density at the defect is

\[
|\phi_0(z_d)|^2=\frac{K^2}{2mU}\,\frac{e^{-2k_bd}}{w/2+1/k_b}.
\]

**The defect level.** Let \(G\) solve \((E-H_w)G=\delta(\mathbf r-\mathbf r_d)\), with \(H_w\) the Hamiltonian including the well but not the defect. The bound state is \(\psi=NG\), with \(E=-k^2/2m\). Resolve \(G\) into in-plane momenta \(p\) and put \(q^2=k^2+p^2\). Each component emitted by the defect is \(-(m/q)e^{-q|z-z_d|}\). The well returns a fraction \(r(q)\), which has travelled the distance \(2d\). Since \(p\,dp=q\,dq\), near the defect

\[
G=-\frac m{2\pi}\left[\frac1R-k+J(k)\right],\qquad
J(k)=\int_k^\infty r(q)e^{-2qd}\,dq ,
\]

where \(R\) is the distance from the defect. A zero-range defect fixes the ratio of the constant to the \(1/R\) term. In bulk that constant is \(-k_0\), with \(k_0=\sqrt{2mI_0}\). Hence

\[
k=k_0+J(k),\qquad s=\frac{k^2-k_0^2}{2m}.
\]

To find \(r\), let \(y\) be the depth into the well and \(Q^2=q^2-2mU\), which is positive here because \(I_0>U\). Inside, the wave is \(\alpha e^{-Qy}+\beta e^{Qy}\). Matching to \(e^{-qy}\) beyond the far edge gives \(\beta=-\eta\alpha e^{-2Qw}\), with \(\eta=(q-Q)/(q+Q)\). At the near edge \(1+r=\alpha+\beta\) and \(q(1-r)=Q(\alpha-\beta)\). Eliminating \(\alpha\) and \(\beta\),

\[
r(q)=\frac{\eta(1-e^{-2Qw})}{1-\eta^2e^{-2Qw}} .
\]

This is positive, so the well lowers the level. But \(J\) contains \(e^{-2qd}\) with \(q\ge k\), and \(k\) is large for a deep level. The defect electron is compact and barely senses a well outside its own extent, while the shallow subband reaches out to it with the slower decay \(e^{-2k_bd}\).

**The optical matrix element.** The norm follows from \(\int|G|^2d^3r=-\partial G(\mathbf r_d,\mathbf r_d)/\partial E\); the \(1/R\) term does not depend on \(E\). Using \(dk/dE=-m/k\) and \(dJ/dk=-r(k)e^{-2kd}\),

\[
N^2=\frac{2\pi k}{m^2}\,\frac1{1+r(k)e^{-2kd}} .
\]

Take light polarized along \(x\) in the fault plane. It produces final states odd in \(x\) about the defect. They vanish there, so the zero-range defect does not disturb them, and they can be summed as subband plane waves \(f=\phi_0(z)e^{i\mathbf p\cdot\boldsymbol\rho}/\sqrt{\mathcal A}\), with \(\mathcal A\) the area. The definition of \(G\) gives \(\langle f|G\rangle=f^*(\mathbf r_d)/(E-E_f)\), and energy conservation sets \(E_f-E=\omega\). Thus

\[
|\langle f|p_x|\psi\rangle|^2=\frac{p_x^2N^2|\phi_0(z_d)|^2}{\mathcal A\,\omega^2}.
\]

**The cross-section.** For a vector potential \(A_0\cos\omega t\), the golden-rule rate is \(\pi A_0^2/(2c^2m^2)\) times \(\sum_f|\langle f|p_x|\psi\rangle|^2\delta(E_f-E-\omega)\). The photon flux in a medium of index \(n\) is \(n\omega A_0^2/(8\pi c)\). Their ratio has the prefactor \(4\pi^2/(nc\omega m^2)\); no local-field correction is included. With \(\varepsilon=\omega-I_w\) the sum over momenta is

\[
\int\!\frac{d^2p}{(2\pi)^2}\,p_x^2\,\delta\!\left(\frac{p^2}{2m}-\varepsilon\right)
=\frac1{4\pi}\,m(2m\varepsilon)=\frac{m^2\varepsilon}{2\pi},
\]

so that, above threshold,

\[
\sigma_w=\frac{2\pi N^2|\phi_0(z_d)|^2(\omega-I_w)}{nc\,\omega^3}.
\]

In bulk, \(N^2=2\pi k_0/m^2\) and the three-dimensional momentum integral is \(m[2m(\omega-I_0)]^{3/2}/6\pi^2\). The same prefactor then gives

\[
\sigma_b=\frac{16\pi I_0^{1/2}(\omega-I_0)^{3/2}}{3nc\,m\,\omega^3}.
\]

The oscillator-strength sum rule requires \(\int\sigma\,d\omega=2\pi^2/(ncm)\) over all final states. Summing every subband and box state of a numerically diagonalized well recovers 0.99985 of it, which tests the prefactor and \(N^2\) together.

**From repumping to brightness.** VV\(^0\) darkens in two steps: one photon excites it, and a second promotes a valence electron into the vacated level, leaving VV\(^-\) and a hole. Let \(\Phi\) be the flux, \(\sigma_a\) the excitation cross-section, \(\sigma_i\) that of the second step, and \(\tau\) the excited-state lifetime. I assume that the repumped defect returns to the ground state of VV\(^0\). Balancing the excited state gives the excited fraction of VV\(^0\),

\[
f=\frac{\sigma_a\Phi}{\sigma_a\Phi+1/\tau+\sigma_i\Phi}.
\]

In steady state the bright fraction \(B\) obeys \(\sigma_i\Phi fB=\sigma_r\Phi(1-B)\), where \(\sigma_r\) is the repump cross-section. Hence

\[
B=\frac{\sigma_r}{\sigma_r+\sigma_i f}.
\]

The stabilization is kinetic: VV\(^-\) still forms, but is quickly emptied. This mechanism does not make VV\(^0\) the equilibrium charge state in the dark.

**The numbers.** Take \(I_0=1.300\) eV, \(U=0.500\) eV, \(w=10\) Å, \(m=0.35\), \(n=2.6\) and \(d=5\) Å. The subband equation gives \(E_b=0.242\) eV, and the level equation gives \(s=1.8\) meV. Therefore

\[
I_w=1.300+0.002-0.242=1.060\ \text{eV}.
\]

Without help from phonons, the longest repumping wavelength moves from 954 nm to 1170 nm. A 1064 nm laser, with 1.165 eV photons, lies between the two thresholds.

The well density at the defect is 0.00992 Å\(^{-1}\), or 0.00525 in atomic units. With \(N^2\approx9.4\), \(\omega=0.0428\) and \(\omega-I_w=0.00388\),

\[
\sigma_w\approx\frac{2\pi(9.4)(0.00525)(0.00388)}{(2.6)(137)(0.0428)^3}\approx0.043\ \text{bohr}^2=1.2\times10^{-18}\ \text{cm}^2 .
\]

Lattice vibrations blur the threshold. I represent them by one mode of energy \(\Omega=40\) meV and Huang–Rhys factor \(S=2\), taking \(I_0\) and \(I_w\) as zero-phonon thresholds. For a displaced thermal oscillator, the net number \(p\) of phonons created is the difference of two independent Poisson numbers with means \(S(\bar n+1)\) and \(S\bar n\), where \(\bar n\) is the thermal occupation. If its probability is \(W_p\), then

\[
\sigma(\omega)=\sum_pW_p\,\frac{\omega}{\omega_p}\,\sigma_{\rm el}(\omega_p),\qquad \omega_p=\omega-p\Omega .
\]

The factor \(\omega/\omega_p\) appears because the position dipole, fixed by the electronic energy \(\omega_p\), is taken as independent of the lattice coordinate. This evaluates the dipole with the zero-phonon binding; using the vertical binding, larger by \(S\Omega=80\) meV, lowers the 300 K near-fault cross-section below by about 20% and the bright fraction from 0.88 to 0.85.

At 300 K the near-fault value is \(5.2\times10^{-19}\) cm\(^2\): part of the photon energy now often goes into phonons. In bulk the photon falls 0.135 eV short, so at least four phonons must be absorbed, and the cross-section is only \(5.5\times10^{-23}\) cm\(^2\).

For 1 mW on 1 µm\(^2\), \(\Phi=5.36\times10^{23}\) cm\(^{-2}\)s\(^{-1}\). The round inputs \(\sigma_a=10^{-17}\) cm\(^2\), \(\sigma_i=10^{-18}\) cm\(^2\) and \(\tau=15\) ns give \(f=0.074\). Near the fault,

\[
B=\frac{5.21\times10^{-19}}{5.21\times10^{-19}+0.738\times10^{-19}}=0.88,
\]

against \(7\times10^{-4}\) in bulk under the same light. Darkening takes about 25 µs and repumping 3.6 µs. At 10 K the near-fault fraction is 0.87, while bulk repumping by this route is negligible.

Flux matters through \(f\). At low flux \(f\to0\) and \(B\to1\), provided no other process darkens the defect. This limit holds in bulk too: at 300 K the bulk fraction reaches one half when \(\sigma_i f=5.5\times10^{-23}\) cm\(^2\), near 0.7 µW on 1 µm\(^2\), so the strong contrast belongs to higher powers. At high flux \(f\to\sigma_a/(\sigma_a+\sigma_i)=0.91\), and the 300 K value falls to \(B=0.521/(0.521+0.91)=0.36\). A low threshold alone does not keep the defect bright at high power.

**How near is near?** The well density falls by a factor \(e\) every 3.35 Å. With all else fixed, the 300 K bright fraction from the well channel is 0.92 at 3 Å, 0.62 at 10 Å, 0.27 at 15 Å and 0.02 at 25 Å. The threshold is low at all these distances; what fades is the coupling.

A three-dimensional calculation with a Gaussian defect of range 2 Å and the same bulk binding tests this picture. At 5 Å its level shifts by about 5 meV, still far below \(E_b\). Its optical overlap, multiplied by \(\omega\) and divided by the well amplitude at the defect, changes by only 0.4% between 4 and 8 Å. The overlap is taken with a subband wave undisturbed by the defect, which is only an approximation for a defect of finite range. Within it, finite size raises the squared coupling at 5 Å by a factor of 2.3 over the zero-range value.

**Inside the fault the argument changes.** At the well centre, a level built from the same band drops by 0.497 eV, almost the full well depth. The threshold then rises to 1.555 eV. A real divacancy level is made of dangling bonds and need not follow the conduction edge. If it follows by a fraction \(\lambda\) of that drop, a linear estimate gives a lower threshold when \(\lambda<0.242/0.497=0.49\). The one-band model cannot supply \(\lambda\); that needs an electronic-structure calculation of the defect in the fault.

**Beside the real material.** The thresholds and well parameters are rough values meant for divacancies and stacking faults in 4H-SiC, whose divacancies emit at roughly 1.1 eV. The optical cross-sections and phonon coupling are round inputs, so the bright fractions illustrate the mechanism and are not predictions for a sample. Real faults also carry polarization fields. A field of 1 MV/cm across the well moves the threshold to 1.01 eV on one side and 1.11 eV on the other, both still below the photon energy. The margin is limited: on the adverse side the 300 K bright fraction falls to about 0.79 at 1 MV/cm and 0.60 at 2 MV/cm, and the threshold reaches the photon energy near 2.4 MV/cm. Changing the mass from 0.30 to 0.40 moves \(E_b\) from 0.225 to 0.257 eV. Real 4H-SiC has anisotropic masses and several valleys, which can also change the coupling strength; that change is not calculated here.

A stray field of 0.1 MV/cm has a tunnelling energy scale of 22 meV, well below the 135 meV bulk deficit. With \(10^{12}\) electrons/cm\(^2\) in the well, a three-valley estimate puts the Fermi level about 2 meV above the subband edge at low temperature. At 300 K it lies below the edge, and states at the edge are about 8% occupied. Blocking of final states is therefore slight at that density. Recapture can be a more serious limit if it is frequent. If a freed electron returns to the same defect with probability \(c\), \(\sigma_r\) becomes \((1-c)\sigma_r\), and the bright fraction drops to one half at \(c=0.86\). Capture of other electrons from a populated well would darken the defect further. The fault therefore helps when its subband is low enough, overlaps the defect, and carries the released electron away.

The numerical output below lists the inputs and results.

## Computed values

```
effective mass (input): 0.35 electron masses
refractive index (input): 2.6
bulk threshold I0 (input): 1.300 eV
well depth U (input): 0.500 eV
well width w (input): 10.0 angstrom
defect distance d (input): 5.0 angstrom
laser wavelength (input): 1064 nm
photon energy: 1.165 eV
subband binding Eb: 0.2421 eV
density decay length 1/(2kb): 3.35 angstrom
well density at defect: 0.00992 1/angstrom
defect level shift s: 1.79 meV
threshold near fault Iw: 1.0597 eV
bulk threshold wavelength: 954 nm
near-fault threshold wavelength: 1170 nm
same-band level shift at well centre: 0.497 eV
same-band threshold at centre: 1.555 eV
break-even following fraction: 0.49
Gaussian range (input): 2.0 angstrom
Gaussian defect shift at d: 4.74 meV
Gaussian defect shift at centre: 0.493 eV
Gaussian/zero-range coupling squared: 2.29
coupling constant ratio, 4 to 8 angstrom: 0.996
sum rule fraction recovered: 0.99985
well cross-section, no phonons: 1.20e-18 cm2
phonon energy (input): 40 meV
Huang-Rhys factor (input): 2.0
well cross-section, 300 K: 5.21e-19 cm2
bulk cross-section, 300 K: 5.49e-23 cm2
laser power (input): 1.0 mW
spot area (input): 1.0 um2
VV0 lifetime (input): 15 ns
VV0 absorption (input): 1.0e-17 cm2
excited VV0 to VV- (input): 1.0e-18 cm2
photon flux: 5.36e+23 1/(cm2 s)
excited fraction of VV0: 0.0738
darkening time: 25.3 us
repump time near fault, 300 K: 3.58 us
bright fraction near fault, 300 K: 0.8760
bright fraction in bulk, 300 K: 7.43e-04
bright fraction near fault, 10 K: 0.8709
bright fraction in bulk, 10 K: 5.0e-82
well-only bright fraction, d=3 angstrom, 300 K: 0.917
well-only bright fraction, d=10 angstrom, 300 K: 0.621
well-only bright fraction, d=15 angstrom, 300 K: 0.270
well-only bright fraction, d=25 angstrom, 300 K: 0.018
threshold, 1 MV/cm, favourable side: 1.007 eV
threshold, 1 MV/cm, adverse side: 1.107 eV
Eb for mass 0.30: 0.225 eV
Eb for mass 0.40: 0.257 eV
tunnelling energy at 0.1 MV/cm: 22.2 meV
well filling at 1e12 per cm2: 2.28 meV
recapture probability for half bright: 0.858
```
